# Iterative Hirshfeld charges: interpolation, convergence and the unbound oxide ion: test program

```python
"""Iterative Hirshfeld populations and their dependence on the O2- reference.

Result under test: populations N_A solve N_A = integral rho*rho_A/rho0, where
rho_A interpolates linearly between integer-ion densities, rho0 = sum rho_A.
With equal Li populations, the error near a fixed point shrinks per step by
the slope lambda of the map for N_O, and the direct response to a small change
of the O2- reference density is amplified by 1/(1-lambda).
Symbols: rho molecular density, f_A = d rho_A/d N_A, q = Z - N charge.
Example: linear Li-O-Li, Hartree-Fock densities, atomic units.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import dft, gto, lib, scf

lib.num_threads(1)
BOHR_IN_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10
HARTREE_IN_EV = physical_constants["Hartree energy in eV"][0]
BOND = 3.1
LOW, HIGH = 8.0, 10.9


def make_basis(symbol, extra, only_sp):
    """def2-TZVP plus `extra` diffuse s and p functions, exponent ratio 1/3."""
    shells = [s for s in gto.basis.load("def2-tzvp", symbol)
              if s[0] < 2 or not only_sp]
    for l in (0, 1):
        smallest = min(row[0] for s in shells if s[0] == l for row in s[1:])
        shells = shells + [[l, [smallest / 3.0**(k + 1), 1.0]]
                           for k in range(extra)]
    return shells


def solve_atom(symbol, up, down, extra, radius=None):
    """Unrestricted HF; up/down = occupied orbitals of type s, px, py, pz.

    These occupations are held fixed. Equal up and down give the closed-shell
    solution, which for free O2- with two diffuse sets is not the lowest
    unrestricted one.
    """
    electrons = sum(up) + sum(down)
    mol = gto.M(atom=symbol + " 0 0 0", verbose=0,
                basis={symbol: make_basis(symbol, extra, True)},
                charge=gto.charge(symbol) - electrons,
                spin=sum(up) - sum(down))
    names = [a[2][-1] + a[3] for a in mol.ao_labels(fmt=None)]
    blocks = [np.array([i for i, name in enumerate(names) if name == kind])
              for kind in ("s", "px", "py", "pz")]
    n = mol.nao
    overlap = mol.intor("int1e_ovlp")
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    if radius is not None:  # Watson sphere with charge +2
        grid = dft.gen_grid.Grids(mol)
        grid.level = 5
        grid.build()
        ao = mol.eval_gto("GTOval_sph", grid.coords)
        distance = np.linalg.norm(grid.coords, axis=1)
        potential = -2.0 / np.maximum(distance, radius)
        core = core + ao.T @ (ao * (grid.weights * potential)[:, None])
    eri = mol.intor("int2e", aosym="s1").reshape(n, n, n, n)
    coulomb = eri.reshape(n * n, n * n)
    exchange = eri.transpose(0, 2, 1, 3).reshape(n * n, n * n).copy()
    dm = np.zeros((2, n, n))
    change = 1.0
    for _ in range(4000):
        direct = (coulomb @ dm.sum(0).ravel()).reshape(n, n)
        fock = [core + direct - (exchange @ d.ravel()).reshape(n, n)
                for d in dm]
        new, homo = np.zeros_like(dm), -np.inf
        for spin, occupied in enumerate((up, down)):
            for idx, count in zip(blocks, occupied):
                if count:
                    sub = np.ix_(idx, idx)
                    e, c = eigh(fock[spin][sub], overlap[sub])
                    new[spin][sub] = c[:, :count] @ c[:, :count].T
                    homo = max(homo, e[count - 1])
        change = abs(new - dm).max()
        if change < 1e-7:
            break
        dm = dm + 0.2 * (new - dm)
    assert change < 1e-7, "atomic SCF did not converge"
    energy = 0.5 * sum(np.sum(d * (core + f)) for d, f in zip(dm, fock))
    total = dm.sum(0)
    average = total.copy()
    p_mean = sum(total[np.ix_(b, b)] for b in blocks[1:]) / 3.0
    for b in blocks[1:]:
        average[np.ix_(b, b)] = p_mean
    assert abs(np.sum(average * overlap) - electrons) < 1e-5
    return {"mol": mol, "dm": dm, "average": average, "energy": energy,
            "homo": homo, "r2": np.sum(average * mol.intor("int1e_r2"))}


def evaluate(mol, matrix, points):
    ao = mol.eval_gto("GTOval_sph", np.ascontiguousarray(points))
    return np.einsum("gi,gi->g", ao @ matrix, ao)


def interpolate(electrons, table):
    """Reference density and its derivative; scaled beyond the table ends."""
    first, last = min(table), max(table)
    if electrons >= last or electrons < first:
        edge = last if electrons >= last else first
        return table[edge] * (electrons / edge), table[edge] / edge
    low = int(np.floor(electrons))
    slope = table[low + 1] - table[low]
    return table[low] + (electrons - low) * slope, slope


class Partition:
    """Population maps for one molecular density and one set of references."""

    def __init__(self, weighted_rho, oxygen, lithium1, lithium2):
        self.rho = weighted_rho
        self.total = weighted_rho.sum()
        self.tables = [oxygen, lithium1, lithium2]
        self.pair = {k: lithium1[k] + lithium2[k] for k in lithium1}

    def lithium(self, n_o):
        return (self.total - n_o) / 2.0

    def parts(self, n_o):
        return (interpolate(n_o, self.tables[0])
                + interpolate(self.lithium(n_o), self.pair))

    def step(self, n_o):
        rho_o, _, rho_l, _ = self.parts(n_o)
        return self.rho @ (rho_o / (rho_o + rho_l + 1e-60))

    def slope(self, n_o):
        rho_o, f_o, rho_l, f_l = self.parts(n_o)
        pro = rho_o + rho_l + 1e-60
        return self.rho @ ((f_o * rho_l + 0.5 * rho_o * f_l) / pro**2)

    def iterate(self, start):
        history = [start]
        for _ in range(20000):
            history.append(self.step(history[-1]))
            if abs(history[-1] - history[-2]) < 1e-10:
                return np.array(history)
        raise AssertionError("population iteration did not converge")

    def full_step(self, populations):
        dens = [interpolate(x, t)[0]
                for x, t in zip(populations, self.tables)]
        pro = sum(dens) + 1e-60
        return np.array([self.rho @ (d / pro) for d in dens])

    def jacobian(self, populations):
        data = [interpolate(x, t) for x, t in zip(populations, self.tables)]
        pro = sum(d[0] for d in data) + 1e-60
        return np.array([[(a == b) * (self.rho @ (data[a][1] / pro))
                          - self.rho @ (data[a][0] * data[b][1] / pro**2)
                          for b in range(3)] for a in range(3)])


# Reference atoms and ions
FULL = (2, 1, 1, 1)
li_atom = solve_atom("Li", (2, 0, 0, 0), (1, 0, 0, 0), 0)
li_cation = solve_atom("Li", (1, 0, 0, 0), (1, 0, 0, 0), 0)
o_atom = solve_atom("O", FULL, (2, 1, 0, 0), 2)
o_minus_sets = [solve_atom("O", FULL, (2, 1, 1, 0), k) for k in range(3)]
o_minus = o_minus_sets[2]
dianions = {"free+0": solve_atom("O", FULL, FULL, 0),
            "free+1": solve_atom("O", FULL, FULL, 1),
            "free+2": solve_atom("O", FULL, FULL, 2),
            "Watson3": solve_atom("O", FULL, FULL, 2, 3.0),
            "Watson5": solve_atom("O", FULL, FULL, 2, 5.0)}

# The atomic solver agrees with an independent SCF code
check = scf.UHF(o_minus["mol"])
check.conv_tol = 1e-10
check_energy = check.kernel(dm0=o_minus["dm"])
assert abs(check_energy - o_minus["energy"]) < 1e-5

# The averaged density equals the mean over six axis directions
axes = np.vstack([np.eye(3), -np.eye(3)])
for r in (0.3, 1.0, 2.5):
    raw = evaluate(o_minus["mol"], o_minus["dm"].sum(0), r * axes)
    mean = evaluate(o_minus["mol"], o_minus["average"],
                    np.array([[0.6 * r, 0.0, 0.8 * r]]))[0]
    assert np.ptp(raw) > 1e-6 * mean
    assert abs(raw.mean() - mean) < 1e-8 * max(1.0, mean)

# O- is bound as an orbital problem, free O2- is not, the sphere binds it
assert o_minus["homo"] < 0
for name, ion in dianions.items():
    if name.startswith("free"):
        assert ion["homo"] > 0 and ion["energy"] > o_minus["energy"]
    else:
        assert ion["homo"] < 0
growth_minus = o_minus_sets[2]["r2"] - o_minus_sets[0]["r2"]
growth_dianion = dianions["free+2"]["r2"] - dianions["free+0"]["r2"]
assert growth_dianion > growth_minus

# Molecular density
molecule = gto.M(atom=[["O", (0, 0, 0)], ["Li", (0, 0, BOND)],
                       ["Li", (0, 0, -BOND)]], unit="Bohr", verbose=0,
                 basis={"O": make_basis("O", 1, False),
                        "Li": make_basis("Li", 0, False)})
hf = scf.RHF(molecule)
hf.conv_tol = 1e-10
molecule_energy = hf.kernel()
assert hf.converged
molecule_dm = hf.make_rdm1()


def build_grid_data(level):
    grid = dft.gen_grid.Grids(molecule)
    grid.level = level
    grid.build()
    rho = evaluate(molecule, molecule_dm, grid.coords)
    keep = rho > 1e-10
    points = grid.coords[keep]
    shift = np.array([0.0, 0.0, BOND])
    lithium = [{2: evaluate(li_cation["mol"], li_cation["average"], p),
                3: evaluate(li_atom["mol"], li_atom["average"], p)}
               for p in (points - shift, points + shift)]
    oxygen = {8: evaluate(o_atom["mol"], o_atom["average"], points),
              9: evaluate(o_minus["mol"], o_minus["average"], points)}
    top = {name: evaluate(ion["mol"], ion["average"], points)
           for name, ion in dianions.items()}
    top["scaledO-"] = oxygen[9] * 10.0 / 9.0
    return (grid.weights * rho)[keep], oxygen, lithium, top


weighted, oxygen, lithium, top = build_grid_data(3)
assert abs(weighted.sum() - 14.0) < 2e-3


def partition_with(density10):
    return Partition(weighted, {**oxygen, 10: density10}, *lithium)


# Derivative formulas against finite differences, away from integers
base = partition_with(top["Watson3"])
h = 1e-4
numeric = (base.step(9.5 + h) - base.step(9.5 - h)) / (2 * h)
assert abs(numeric - base.slope(9.5)) < 1e-5
point = np.array([9.5, 2.3, 2.2])
columns = [(base.full_step(point + h * e) - base.full_step(point - h * e))
           / (2 * h) for e in np.eye(3)]
jacobian_error = abs(np.array(columns).T - base.jacobian(point)).max()
assert jacobian_error < 1e-4

# Fixed points for every O2- reference
results = {}
for name, density in top.items():
    part = partition_with(density)
    path = part.iterate(LOW)
    n_o = path[-1]
    scan = np.linspace(LOW, HIGH, 59)
    image = np.array([part.step(x) for x in scan])
    residual = image - scan
    assert residual[0] > 0 > residual[-1]
    assert np.all(np.diff(image) > 0) and np.all(np.diff(path) > -1e-12)
    roots = int(np.sum(residual[:-1] * residual[1:] < 0))
    from_above = part.iterate(HIGH)[-1]
    assert (roots == 1) == (abs(from_above - n_o) < 1e-6)
    root, info = brentq(lambda x: part.step(x) - x, LOW, HIGH,
                        xtol=1e-11, full_output=True)
    if roots == 1:
        assert abs(root - n_o) < 1e-6
    rate = part.slope(n_o)
    moves = abs(np.diff(path))
    k = np.where(moves > 1e-8)[0][-1]
    observed = moves[k] / moves[k - 1]
    assert abs(observed - rate) < 2e-3
    n_li = part.lithium(n_o)
    jac = part.jacobian([n_o, n_li, n_li])
    rate_anti = jac[1, 1] - jac[1, 2]
    assert np.allclose(np.sort(np.linalg.eigvals(jac).real),
                       np.sort([0.0, rate, rate_anti]), atol=1e-4)
    trial = np.array([n_o, n_li + 0.1, n_li - 0.1])
    for _ in range(400):
        trial = part.full_step(trial)
    results[name] = dict(n=n_o, q=8 - n_o, qli=3 - n_li, rate=rate,
                         observed=observed, anti=rate_anti, roots=roots,
                         steps=len(path) - 1, calls=info.function_calls,
                         split=trial[1] - trial[2], path=path)

charges = [r["q"] for r in results.values()]
spread = max(charges) - min(charges)
assert spread > 0.01

# Sensitivity formula against re-solved fixed points
difference = top["free+2"] - top["Watson3"]


def mixed(t):
    return partition_with(top["Watson3"] + t * difference)


middle = mixed(0.5)
n_mid = middle.iterate(LOW)[-1]
rho_o, _, rho_l, _ = middle.parts(n_mid)
share = n_mid - 9 if n_mid < 10 else n_mid / 10
direct = share * (middle.rho @ (difference * rho_l
                                / (rho_o + rho_l + 1e-60)**2))
predicted = direct / (1 - middle.slope(n_mid))
resolved = (mixed(0.51).iterate(n_mid)[-1]
            - mixed(0.49).iterate(n_mid)[-1]) / 0.02
assert abs(predicted - resolved) < 1e-2 * abs(resolved) + 1e-5

# Grid check
fine_rho, fine_o, fine_li, fine_top = build_grid_data(5)
fine = Partition(fine_rho, {**fine_o, 10: fine_top["Watson3"]}, *fine_li)
grid_shift = fine.iterate(results["Watson3"]["n"])[-1] - results["Watson3"]["n"]
assert abs(grid_shift) < 5e-3

print(f"Li-O distance: {BOND:.2f} bohr = {BOND * BOHR_IN_ANGSTROM:.4f} angstrom")
print(f"Li2O RHF energy: {molecule_energy:.6f} hartree")
print(f"electrons on grid: {weighted.sum():.5f}; points: {len(weighted)}")
print(f"O energy: {o_atom['energy']:.5f} hartree")
print(f"O- energy: {o_minus['energy']:.5f} hartree; "
      f"highest orbital: {o_minus['homo']:.4f} hartree")
print("O- <r^2> with 0,1,2 diffuse sets (bohr^2): "
      + " ".join(f"{a['r2']:.3f}" for a in o_minus_sets))
print("O2- reference: highest orbital (hartree), <r^2> (bohr^2)")
for name, ion in dianions.items():
    print(f"  {name:9s} {ion['homo']:8.4f} {ion['r2']:8.3f}")
print("closed-shell free O2- energy above O- (hartree, eV)")
for name in ("free+0", "free+1", "free+2"):
    gap = dianions[name]["energy"] - o_minus["energy"]
    print(f"  {name:9s} {gap:8.4f} {gap * HARTREE_IN_EV:8.3f}")
print("fixed points: q_O (e), q_Li (e), lambda, observed ratio, 1/(1-lambda)")
for name, r in results.items():
    print(f"  {name:9s} {r['q']:8.4f} {r['qli']:7.4f} {r['rate']:7.4f} "
          f"{r['observed']:7.4f} {1 / (1 - r['rate']):8.3f}")
print("steps to 1e-10, Brent calls, symmetric fixed points in 8 < N_O < 10.9")
for name, r in results.items():
    print(f"  {name:9s} {r['steps']:5d} {r['calls']:4d} {r['roots']:3d}")
print("Li-Li eigenvalue; N_Li difference after 400 steps from 0.2 (electrons)")
for name, r in results.items():
    print(f"  {name:9s} {r['anti']:8.4f} {r['split']:11.3e}")
print("Watson3 iterates: step, q_O (e)")
for k in (1, 2, 3, 5, 10, 20):
    if k < len(results["Watson3"]["path"]):
        print(f"  {k:3d} {8 - results['Watson3']['path'][k]:9.5f}")
print(f"spread of q_O over references: {spread:.4f} e")
print(f"half-way Watson3/free+2: N_O = {n_mid:.5f}, O2- share = {share:.4f}")
print(f"  direct response {direct:.5f}, amplified {predicted:.5f}, "
      f"re-solved {resolved:.5f} electrons")
print(f"largest Jacobian error: {jacobian_error:.1e} (dimensionless)")
print(f"finer grid changes N_O (Watson3) by {grid_shift:.1e} electrons")
print("no test failed")
```

Output:

```
Li-O distance: 3.10 bohr = 1.6404 angstrom
Li2O RHF energy: -89.809264 hartree
electrons on grid: 14.00001; points: 37022
O energy: -74.81137 hartree
O- energy: -74.79120 hartree; highest orbital: -0.0743 hartree
O- <r^2> with 0,1,2 diffuse sets (bohr^2): 16.687 19.008 19.392
O2- reference: highest orbital (hartree), <r^2> (bohr^2)
  free+0      0.3279   23.642
  free+1      0.1908   36.031
  free+2      0.1244   62.670
  Watson3    -0.3538   26.244
  Watson5    -0.1983   36.254
closed-shell free O2- energy above O- (hartree, eV)
  free+0      0.4369   11.888
  free+1      0.3341    9.090
  free+2      0.3079    8.379
fixed points: q_O (e), q_Li (e), lambda, observed ratio, 1/(1-lambda)
  free+0     -1.9130  0.9565  0.6429  0.6429    2.800
  free+1     -2.0232  1.0116  0.0613  0.0613    1.065
  free+2     -1.9885  0.9942  0.5857  0.5857    2.413
  Watson3    -2.0188  1.0094  0.0594  0.0594    1.063
  Watson5    -2.0220  1.0110  0.0609  0.0609    1.065
  scaledO-   -1.8294  0.9147  0.6136  0.6136    2.588
steps to 1e-10, Brent calls, symmetric fixed points in 8 < N_O < 10.9
  free+0       50   11   3
  free+1       15    9   1
  free+2       43   10   1
  Watson3      17   10   1
  Watson5      15    9   1
  scaledO-     46   10   1
Li-Li eigenvalue; N_Li difference after 400 steps from 0.2 (electrons)
  free+0      0.7613   7.085e-02
  free+1      0.0439  -4.441e-16
  free+2      0.5478  -2.665e-15
  Watson3     0.0425   4.441e-16
  Watson5     0.0436  -2.220e-16
  scaledO-    0.6306   1.332e-15
Watson3 iterates: step, q_O (e)
    1  -0.92397
    2  -1.43270
    3  -1.68933
    5  -1.89203
   10  -2.01783
spread of q_O over references: 0.1938 e
half-way Watson3/free+2: N_O = 10.00778, O2- share = 1.0008
  direct response -0.02260, amplified -0.02400, re-solved -0.02400 electrons
largest Jacobian error: 6.1e-09 (dimensionless)
finer grid changes N_O (Watson3) by -8.3e-06 electrons
no test failed
```
